# Exit rates from a telegraph record with an unfinished final dwell

**The problem.** Two oxide traps, A and B, modulate the threshold voltage of a small transistor. Each trap is empty (0) or filled (1), so the device has four states, 00, 10, 01 and 11, with the occupancy of A written first. The four threshold levels are distinct, so the state can be read at every moment. A constructed record, 2000 ms long, reads as follows, with dwell times in ms:

00: 120, 10: 60, 00: 200, 10: 40, 00: 90,
01: 150, 11: 70, 01: 130, 11: 50, 01: 110,
00: 160, 10: 80, 11: 30, 01: 180, 00: 530.

The last dwell had not ended when recording stopped. At what rate does the device leave state 00, and what should be done with the final 530 ms?

Four assumptions are made. The device jumps from state $i$ to state $j$ with a constant probability per unit time $k_{ij}$, whatever its earlier history. The window was fixed in advance. Every jump inside it is seen. The first observed state is taken as given, so its probability is not used as evidence about the rates. The exit rate of state $i$ is $k_i=\sum_{j\ne i}k_{ij}$.

## (a) What does one dwell contribute?

*Find the probability that a dwell in state $i$ lasts longer than $t$, and the probability density for it to end at $t$ by a jump to $j$. What changes if the dwell had already begun when the record opened?*

**Solution.** Let $S_i(t)$ be the probability that the device, having entered $i$ at time zero, has stayed there until $t$. To survive until $t+dt$ it must survive until $t$ and then make no jump during $dt$:

$$S_i(t+dt)=S_i(t)\,(1-k_i\,dt).$$

Subtracting $S_i(t)$ and dividing by $dt$ gives $dS_i/dt=-k_iS_i$. With $S_i(0)=1$,

$$S_i(t)=e^{-k_it}.$$

A dwell that ends between $t$ and $t+dt$ by a jump to $j$ has survived until $t$ and then made that particular jump. Its probability is $S_i(t)\,k_{ij}\,dt$, so the density is

$$f_{ij}(t)=k_{ij}\,e^{-k_it}.$$

The exponent holds the total rate $k_i$, because survival means that none of the possible jumps has occurred. The prefactor holds the rate of the one jump that did occur.

Suppose now that the dwell had already lasted an unknown time $s$ when the record opened. The probability that it lasts a further $t$ is

$$\frac{S_i(s+t)}{S_i(s)}=\frac{e^{-k_i(s+t)}}{e^{-k_is}}=e^{-k_it}.$$

The unknown $s$ cancels. The visible part of the first dwell therefore enters like a complete dwell. This rests on the constant rate: if the chance of leaving depended on the age of the dwell, $s$ would remain in the result.

## (b) What is the likelihood of the whole record?

*Combine the dwells, including the unfinished one, and show which summaries of the record matter.*

**Solution.** The final dwell has been seen to last for a time $c$, and no exit was seen. What was observed is the event "longer than $c$", whose probability is $e^{-k_ic}$. It carries no factor $k_{ij}$: the window closed because of the clock, not because of a jump.

Given the state entered, each new dwell is independent of the past, so the contributions multiply. Each observed jump $i\to j$ supplies one factor $k_{ij}$. Each stretch of time $t$ spent in $i$, finished or not, supplies a factor $e^{-k_it}$. Let $N_{ij}$ be the number of observed jumps $i\to j$, and let $T_i$ be all the time observed in $i$, including any unfinished part. Then

$$L=\prod_{i}\Big[\prod_{j\ne i}k_{ij}^{N_{ij}}\Big]e^{-k_iT_i},$$

$$\ln L=\sum_i\sum_{j\ne i}\left(N_{ij}\ln k_{ij}-k_{ij}T_i\right),$$

where $k_i=\sum_jk_{ij}$ was inserted in the last term. The logarithm needs a unit for the rates; changing it adds a constant and does not move the maximum. The order of the visits and the individual dwell times have dropped out. Within this model the counts and the total times hold all the information about the rates.

## (c) Which rates maximize the likelihood?

*Find the estimates of $k_{ij}$ and $k_i$, and treat the cases in which a jump or a state was never seen.*

**Solution.** Each $k_{ij}$ appears in its own pair of terms, so each can be varied separately:

$$\frac{\partial\ln L}{\partial k_{ij}}=\frac{N_{ij}}{k_{ij}}-T_i=0
\quad\Rightarrow\quad \hat k_{ij}=\frac{N_{ij}}{T_i}.$$

The second derivative, $-N_{ij}/k_{ij}^2$, is negative for every positive rate if $N_{ij}>0$, so this stationary point is the one maximum. For the exit rate, write $k_{ij}=k_ip_{ij}$, where $p_{ij}$ is the probability that an exit from $i$ leads to $j$ and $\sum_jp_{ij}=1$. With $N_i=\sum_jN_{ij}$, the part of $\ln L$ belonging to state $i$ becomes

$$N_i\ln k_i-k_iT_i+\sum_{j\ne i}N_{ij}\ln p_{ij}.$$

The exit rate has separated from the choice of destination. Setting the derivative with respect to $k_i$ to zero gives

$$\boxed{\hat k_i=\frac{N_i}{T_i}=\frac{\text{completed exits from }i}{\text{all time observed in }i}}$$

The unfinished interval belongs in the denominator and adds nothing to the numerator. If no dwell in $i$ is unfinished, the formula reduces to the reciprocal of the mean observed dwell.

If $N_{ij}=0$ but $T_i>0$, the likelihood depends on this rate as $e^{-k_{ij}T_i}$ and is largest at the boundary $k_{ij}=0$. That does not prove the jump impossible. The likelihood has fallen to 5 % of its maximum at $k_{ij}=\ln 20/T_i$, so smaller rates remain quite compatible with the record. If $T_i=0$, the rates out of $i$ are absent from $L$ and cannot be estimated.

## (d) What do the two simpler recipes do?

*Suppose the record ends in $i$ after an unfinished time $c$, and $N_i>0$. Compare the estimate with the results of dropping this dwell and of counting the end of the window as an exit.*

**Solution.** Dropping the dwell leaves $N_i$ exits in the time $T_i-c$:

$$k_{\rm drop}=\frac{N_i}{T_i-c}=\frac{\hat k_i}{1-c/T_i}>\hat k_i.$$

It discards time during which the device could have left and did not. Counting the end as an exit gives

$$k_{\rm count}=\frac{N_i+1}{T_i}=\hat k_i\left(1+\frac1{N_i}\right)>\hat k_i.$$

It adds an event that was not observed. Both recipes raise the rate.

The average size of these errors can be found for a stationary process, in which state $i$ has the constant probability $\pi_i$. Let the window have length $W$. The record ends in $i$ with at least a time $c<W$ already spent there if the device was in $i$ at $W-c$ and then stayed. That has probability $\pi_ie^{-k_ic}$. Given that the record ends in $i$, the visible unfinished time thus exceeds $c$ with probability $e^{-k_ic}$, and its mean is

$$\int_0^W e^{-k_ic}\,dc=\frac{1-e^{-k_iW}}{k_i}\approx\frac1{k_i}\qquad(k_iW\gg1).$$

Now pool many such windows, dividing summed counts by summed times. The mean time in $i$ per window is $\pi_iW$ and the mean number of exits is $k_i\pi_iW$. The two recipes then give

$$k_{\rm drop}\to\frac{k_i\pi_iW}{\pi_iW-\pi_i/k_i}=\frac{k_i}{1-1/(k_iW)},$$

$$k_{\rm count}\to\frac{k_i\pi_iW+\pi_i}{\pi_iW}=k_i+\frac1W.$$

The first formula uses $k_iW\gg1$; for shorter windows the subtracted time is $\pi_i(1-e^{-k_iW})/k_i$. For $k_iW\gg1$ both relative errors are about $1/(k_iW)$. They vanish for long windows, but pooling many short windows does not remove them.

## (e) Why does the correct ratio balance, and how precise is it?

*Find the mean and variance of $N_i-k_iT_i$ over repeated windows, and from them the standard error of $\hat k_i$.*

**Solution.** Divide the window into short slices $dt$. Let $I(t)=1$ when the device is in $i$ and $0$ otherwise, and let $dN$ be the number of exits from $i$ in a slice. Given the past, the mean of $dN$ is $k_iI(t)\,dt$. The difference $dM=dN-k_iI\,dt$ therefore has mean zero whatever came before. Summing over the window gives

$$\mathrm E[N_i-k_iT_i]=0,\qquad \mathrm E[N_i]=k_i\,\mathrm E[T_i]=k_i\int P_i(t)\,dt,$$

where $P_i(t)$ is the probability of being in $i$. The unfinished time is needed here, since the device is at risk of leaving during it.

For the variance, take two different slices. The earlier $dM$ is known when the later one, with mean zero, is drawn, so their product averages to zero. Within one slice $dN$ is 0 or 1, hence $dN^2=dN$, and the other terms are of order $dt^2$. Each slice contributes $k_iP_i\,dt$, and

$$\mathrm{Var}(N_i-k_iT_i)=k_i\,\mathrm E[T_i].$$

The derivative of $\ln L$ with respect to $k_i$ is $(N_i-k_iT_i)/k_i$. Its variance, the Fisher information, is $\mathrm E[T_i]/k_i$. For many exits the variance of $\hat k_i$ approaches the inverse, $k_i/\mathrm E[T_i]$. Inserting the estimates $k_i\to N_i/T_i$ and $\mathrm E[T_i]\to T_i$ gives

$$\sigma(\hat k_i)\approx\frac{\sqrt{N_i}}{T_i}=\frac{\hat k_i}{\sqrt{N_i}}.$$

The zero mean of $N_i-k_iT_i$ does not make the ratio $N_i/T_i$ unbiased in a single short record, because the mean of a ratio is not the ratio of the means.

These laws were tested on 40 000 simulated windows of 2 s. Trap A had capture and emission rates of 3 and 15 s$^{-1}$, and trap B of 1.5 and 3 s$^{-1}$, so the true exit rate of 00 was $3+1.5=4.5$ s$^{-1}$. Each window opened 1 s after a start in 00, so a dwell was already in progress and the state probabilities were within about 1 % of their stationary values for 00. The mean number of exits from 00 was 4.996, against 5.003 from $k_i\int P_i\,dt$ with $P_i$ taken from the master equation. The variance of $N_i-k_iT_i$ was 1.016 times the predicted value.

Total exits divided by total time gave 4.493 s$^{-1}$. Dropping the last dwell gave 5.057 s$^{-1}$ and counting the end gave 4.994 s$^{-1}$. With $k_iW=9$, the stationary formulas of part (d) predict $4.5/(1-1/9)=5.06$ and $4.5+0.5=5.00$ s$^{-1}$.

## (f) What interval suits a handful of exits?

*Use the fall of the likelihood away from its maximum.*

**Solution.** Twice the fall in $\ln L$ from $\hat k=N/T$ to another rate $k$ is, with the state index omitted,

$$D(k)=2\left[N\ln\frac{\hat k}{k}-(\hat k-k)T\right]
=2\left[N\ln\frac{N}{kT}-N+kT\right].$$

Put $k=\hat k(1+u)$, so that $kT=N(1+u)$. Then $D=2N[u-\ln(1+u)]\approx Nu^2$ for small $u$. By part (e), $u\sqrt N$ has mean near zero and variance near one when $N$ is large; that it is then approximately normal is a central-limit result, taken here without proof. It lies within $\pm1.96$ with 95 % probability, so the approximate interval is the set of rates with $D(k)\le1.96^2=3.84$. Keeping the full $D$ preserves the asymmetry of the likelihood and excludes negative rates. In the simulated windows, with about five exits each on average, this interval contained the true rate in 94.3 % of cases.

## (g) What does the given record say?

*Evaluate the exit rate of 00 and the other rates. Then assume that the two traps act independently and use the record again.*

**Solution.** The device was in 00 for

$$T_{00}=120+200+90+160+530=1100\ \text{ms}.$$

The first four of these dwells ended in exits, so

$$\hat k_{00}=\frac{4}{1.100\ \text{s}}=3.64\ \text{s}^{-1},$$

which corresponds to a mean dwell of 275 ms. The relative standard error is $1/\sqrt4=50$ %, and the interval of part (f) runs from 1.13 to 8.45 s$^{-1}$. Four exits fix little more than the order of magnitude.

Dropping the last dwell would give $4/0.570=7.02$ s$^{-1}$, nearly twice the estimate, because the 530 ms are almost half of the time in 00. Counting the end as an exit would give $5/1.100=4.55$ s$^{-1}$.

As a test that does not use the formula, the record was sampled every 0.1 ms. The probability of the sampled sequence was built from the exponential of the full rate matrix, with the unseen jump 11→10 and the four double jumps 00↔11 and 10↔01 held at zero, and maximized numerically over the other seven rates. The maximum lay at 3.639 s$^{-1}$, against 3.636 s$^{-1}$ from $N/T$. Sampling is expected to shift rates by a relative amount of order rate times step, at most about 0.2 % here.

The other states give

- 10: $3/0.180=16.7$ s$^{-1}$
- 01: $4/0.570=7.02$ s$^{-1}$
- 11: $3/0.150=20.0$ s$^{-1}$

State 01 matches the faulty estimate for 00 because both happen to have four exits in 570 ms. Of the four exits from 00, three led to 10 and one to 01, with channel rates 2.73 and 0.91 s$^{-1}$; their sum is again 3.64 s$^{-1}$. The jump 11→10 was never seen. Its estimate is zero, but its likelihood falls to 5 % of the maximum only at $\ln20/0.150=20.0$ s$^{-1}$, so the record hardly constrains it.

If the traps are independent, A captures at the same rate $r$ whether B is empty or filled. The terms of $\ln L$ containing $r$ are

$$(N_{00\to10}+N_{01\to11})\ln r-r\,(T_{00}+T_{01}),$$

and setting the derivative to zero gives pooled counts over pooled times:

$$\hat r=\frac{3+2}{1.100+0.570}=2.99\ \text{s}^{-1}.$$

In the same way,

- A emission: $5/0.330=15.2$ s$^{-1}$
- B capture: $2/1.280=1.56$ s$^{-1}$
- B emission: $2/0.720=2.78$ s$^{-1}$

State 00 is left by either capture, so its pooled exit rate is $5/1.670+2/1.280=4.56$ s$^{-1}$. This differs from 3.64 s$^{-1}$ because captures in the other states now count as evidence too. The two estimates share data, so their difference scatters less than the unpooled value does: by about 1.0 s$^{-1}$ if the traps are independent, against 1.8 s$^{-1}$. The observed difference, 0.92 s$^{-1}$, is within that scatter and is no evidence against independence.

## (h) How does the model stand beside a real transistor?

*Take 3 nm of SiO$_2$, a gate of 50 nm × 50 nm, traps 1 nm from the channel, 4 MV/cm and 300 K, and size what has been left out.*

**Solution.** These are rough typical conditions for a small transistor. Oxide traps have time constants spread over many decades, and the dwells assumed here lie within that spread. One electron charge divided by the gate capacitance is 5.57 mV. This is the threshold step for a charge spread over the channel surface; spread at a depth of 1 nm in 3 nm of oxide, the same charge would give two thirds of it, 3.7 mV. As a rough size, A is assigned the full 5.57 mV, and B twice that, 11.14 mV, to keep the levels distinct. The main departures from the model are these:

- **Missed dwells.** With a response time of 1 ms, 1.4 % of the exits from 00 lead to visits too short to be seen. Those that return to 00, about 0.9 % of the exits, hide an exit; those that go on to another state do not. A further 0.4 % of the dwells in 00 are themselves too short to be seen. Together these lower the rate by about 1.3 %.
- **Noise.** For the assigned steps, Gaussian noise of 0.5 mV rms and 2000 independent readings, at most about $5\times10^{-5}$ false readings are expected in the record. This number depends steeply on the step: if the step of A were 3.7 mV and that of B twice as large, the bound would be about 0.4.
- **Temperature.** For an activation energy $E_a=0.6$ eV, a drift of 0.5 K changes a rate by $E_a\Delta T/(k_BT^2)=3.9$ %.
- **Gate voltage.** If the potential at the channel surface stays fixed, a trap one third of the way through the oxide feels one third of a gate drift. A drift of 1 mV changes its ratio of capture to emission rate by 1.3 %. The fixed surface potential is a fair approximation in strong inversion, as at 4 MV/cm; near threshold the surface follows the gate and the change is closer to 3 %.
- **Coupling.** If the charge of B acts on A like an 11.14 mV gate shift, filling B lowers A's capture-to-emission ratio by 13 %. Pooling ignores this; the separate state rates allow for it. The equivalent gate shift is an assumption, not a calculated field: the true effect depends on the distance between the traps, being stronger for close neighbours and screened by the channel and gate for distant ones. For two point charges 1 nm deep, with channel and gate treated as conducting planes, 13 % corresponds to a separation of about 4 nm; the fall exceeds 50 % below about 2.6 nm and is about 1 % at 6 nm.
- **Exchange with the gate.** For a 3.1 eV barrier and a mass of 0.42 electron masses, the tunnelling factor from trap to gate is $1.5\times10^{-4}$ of that from trap to channel. Any such jumps would still be counted correctly in the total exit rate.
- **First state.** If the process is known to be stationary, the probability of starting in 00 is further evidence. Including it lowers the pooled exit rate of 00 by 7.1 % and the unpooled rate by about 10 %.

With the sizes assumed here, each of these is smaller than the 50 % statistical error of the unpooled rate. With 10 000 exits from 00 the statistical error would be 1 %, below both the 3.9 % of the temperature drift and the 1.3 % of the missed dwells. The field is 40 % of a rough breakdown field of 10 MV/cm, but this does not exclude the creation of new traps, which would add states and is not modelled.

Another assumption has not been sized either: that each level is a single state with constant rates. A defect with a hidden internal state can show one level with two different exit rates. Over a long record $N/T$ then still tends to the reciprocal of the mean dwell, but the dwells are in general not exponential, and $N/T$ is then no longer the maximum-likelihood value of a rate constant. The size of that error depends on the hidden rates, and fifteen dwells are too few to determine them. The numerical output below lists the main values used here.

## Computed values

```
Record, state:dwell in ms (last dwell unfinished)
  00:120  10:60  00:200  10:40  00:90
  01:150  11:70  01:130  11:50  01:110
  00:160  10:80  11:30  01:180  00:530
Window length: 2000 ms
State 00: exits 4, time 1100 ms, exit rate 3.636 1/s
State 10: exits 3, time 180 ms, exit rate 16.667 1/s
State 01: exits 4, time 570 ms, exit rate 7.018 1/s
State 11: exits 3, time 150 ms, exit rate 20.000 1/s
Completed time in 00: 570 ms
Mean dwell in 00, estimated: 275 ms
00 rate, sampled-likelihood maximum: 3.639 1/s
00 rate, last dwell dropped: 7.018 1/s
00 rate, end counted as exit: 4.545 1/s
00 relative standard error: 50 %
00 rate, approx. 95 % interval: 1.13 to 8.45 1/s
Channel 00->10: jumps 3, rate 2.727 1/s
Channel 00->01: jumps 1, rate 0.909 1/s
Channel 10->00: jumps 2, rate 11.111 1/s
Channel 10->11: jumps 1, rate 5.556 1/s
Channel 01->11: jumps 2, rate 3.509 1/s
Channel 01->00: jumps 2, rate 3.509 1/s
Channel 11->01: jumps 3, rate 20.000 1/s
Channel 11->10: jumps 0, likelihood is 5 % of maximum at 20.0 1/s
Pooled A capture: 5 jumps, 1670 ms, 2.994 1/s
Pooled A emission: 5 jumps, 330 ms, 15.152 1/s
Pooled B capture: 2 jumps, 1280 ms, 1.562 1/s
Pooled B emission: 2 jumps, 720 ms, 2.778 1/s
Pooled exit rate of 00: 4.557 1/s
Simulation: 40000 windows of 2 s, true 00 rate 4.50 1/s
Simulated total exits / total time: 4.493 1/s
Simulated, last dwell dropped: 5.057 1/s
Simulated, end counted as exit: 4.994 1/s
Mean exits: simulated 4.996, master equation 5.003
Variance of N-kT over k*mean T: 1.016
Coverage of approx. 95 % interval: 94.3 %
Device: oxide 3 nm, gate 50 nm x 50 nm, trap depth 1 nm, 300 K
Threshold steps: A 5.57 mV, B 11.14 mV; noise 0.5 mV rms
Exits of 00 missed, response 1 ms: 1.4 %
Expected noise misreadings in record: 5.2e-05
Rate change, 0.5 K drift, 0.6 eV activation: 3.9 %
Capture/emission ratio change, 1 mV gate drift: 1.3 %
Fall of A capture/emission ratio when B fills: 13 %
Barrier 3.1 eV, mass 0.42 m_e: gate/channel tunnelling factor 1.5e-04
Pooled 00 rate shift from stationary start: -7.1 %
Oxide field: 4 MV/cm, 40 % of a rough 10 MV/cm breakdown field
```
